**Valence count, Fermi surface and conductivity**

For a cubic or isotropic metal with one relaxation time, the low-temperature conductivity in atomic units is σ = S⟨v⟩τ/(12π³), where S is the Fermi-surface area, ⟨v⟩ the area-averaged speed and τ the relaxation time. The program solves the steady Boltzmann equation for a simple cubic band and asserts that its current agrees with both the Fermi-surface formula and the integral of band curvature over occupied states. It also asserts agreement with a separately integrated sharp surface for a closed pocket, and checks the free-electron density by counting states in a box. In the output, a model metal with three free electrons per atom has a higher resistivity than one with a single electron per atom (2.16 against 1.62 μΩ cm), because its scattering time is four times shorter. At fixed τ, the lattice band conducts less well at 1.80 electrons per cell than at 1.00, and not at all when full. A narrow band with more electrons but lower speeds also conducts less well than a wide one. The aluminium/copper ratios start from rough inputs and a free-electron reading; they are not a band-structure calculation.

## Check in Python

```python
"""
Result under test: more valence electrons do not guarantee better conduction.
For one relaxation time tau and a cubic or isotropic metal (atomic units)
    sigma = S <v> tau / (12 pi^3),
S = Fermi-surface area, <v> = area-averaged speed, two spins per k state.
An equivalent form integrates the band curvature over occupied states.

Numerical units: energy eV, length angstrom (A), gamma = hbar/tau in eV,
speed as hbar*v in eV A, reduced conductivity s = sigma/(e^2/hbar) in 1/A.
Lattice model: energy = -2 t (cos x + cos y + cos z), x = kx*a and so on.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

HBAR2_OVER_M = const.hbar**2 / const.m_e / const.e * 1e20   # eV A^2
E2_OVER_HBAR = const.e**2 / const.hbar                      # siemens


def resistivity(s):
    """Resistivity in microohm cm from reduced conductivity in 1/A."""
    return 1e8 / (E2_OVER_HBAR * s * 1e10)


# ---------------- free-electron metals ----------------
def free_metal(density, gamma):
    """Fermi wavenumber, area, hbar*v, mean free path, s by surface integral."""
    kf = (3 * np.pi**2 * density) ** (1 / 3)
    hv = HBAR2_OVER_M * kf
    cosine, weight = np.polynomial.legendre.leggauss(12)
    surface_integral = np.sum(weight * (hv * cosine)**2 / hv) * 2*np.pi*kf**2
    s = surface_integral / (4 * np.pi**3 * gamma)
    return dict(kf=kf, area=4*np.pi*kf**2, hv=hv, path=hv/gamma, s=s)


atom_volume = 15.0
count_a, count_b = 1, 3
gamma_a, gamma_b = 0.02, 0.08
density_a, density_b = count_a/atom_volume, count_b/atom_volume
metal_a = free_metal(density_a, gamma_a)
metal_b = free_metal(density_b, gamma_b)

for metal, density, gamma in ((metal_a, density_a, gamma_a),
                              (metal_b, density_b, gamma_b)):
    # Explicit count of allowed states in a periodic box.
    radius = 40.3
    box = 2 * np.pi * radius / metal["kf"]
    i = np.arange(-41, 42)
    r2 = i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2
    counted_density = 2 * np.count_nonzero(r2 < radius**2) / box**3
    # Finite-box counting has a surface error well below one percent here.
    assert abs(counted_density / density - 1) < 5e-3
    assert np.isclose(metal["s"], HBAR2_OVER_M*density/gamma, rtol=1e-10)
    assert np.isclose(metal["s"], metal["area"]*metal["path"]/(12*np.pi**3),
                      rtol=1e-10)

assert metal_b["area"] > metal_a["area"] and metal_b["hv"] > metal_a["hv"]
assert metal_b["s"] < metal_a["s"]
break_even = brentq(lambda g: free_metal(density_b, g)["s"] - metal_a["s"],
                    0.01, 0.2)
assert np.isclose(break_even, gamma_a*count_b/count_a, rtol=1e-8)

# ---------------- simple cubic lattice band ----------------
cell = 3.0
gamma_band = 0.02
smearing_ratio = 0.1        # thermal energy divided by hopping
field = 1e-3                # e * electric field * cell * tau / hbar
points = 96
angle = 2 * np.pi * np.arange(points) / points
x, y, z = angle[:, None, None], angle[None, :, None], angle[None, None, :]
unit_energy = -2 * (np.cos(x) + np.cos(y) + np.cos(z))
unit_speed = 2 * np.sqrt(np.sin(x)**2 + np.sin(y)**2 + np.sin(z)**2)
harmonic = (np.fft.fftfreq(points) * points)[:, None, None]


def band_metal(hopping, filling=None, mu=None):
    """Solve the steady Boltzmann equation and evaluate derived formulas."""
    kt = smearing_ratio * hopping
    energy = hopping * unit_energy
    if mu is None:
        mu = brentq(lambda m: 2*np.mean(expit((m-energy)/kt)) - filling,
                    -8*hopping, 8*hopping, xtol=1e-10)
    f0 = expit((mu - energy) / kt)
    # Steady equation: f - field * df/dx = f0, solved in Fourier space.
    f = np.fft.ifft(np.fft.fft(f0, axis=0)/(1 - 1j*field*harmonic), axis=0).real
    slope_x = 2 * hopping * np.sin(x)
    s_kinetic = -2*np.mean(slope_x*f) / (cell*gamma_band*field)
    s_curvature = 2*np.mean(2*hopping*np.cos(x)*f0) / (cell*gamma_band)
    # Thermally broadened Fermi surface.
    window = f0 * (1 - f0) / kt
    speed = hopping * unit_speed
    area_angle = (2*np.pi)**3 * np.mean(speed*window)
    flux_angle = (2*np.pi)**3 * np.mean(speed**2*window)
    area = area_angle / cell**2
    hv = cell * flux_angle / area_angle if area_angle > 1e-12 else 0.0
    s_surface = area * hv / (12*np.pi**3*gamma_band)
    return dict(filling=2*np.mean(f0), mu=mu, area=area, hv=hv,
                s=s_kinetic, s_curvature=s_curvature, s_surface=s_surface)


wide, narrow = 1.0, 0.25
low = band_metal(wide, 0.5)
half = band_metal(wide, 1.0)
high = band_metal(wide, 1.8)
slow = band_metal(narrow, 1.0)
full = band_metal(wide, mu=8*wide)

for case in (low, half, high, slow):
    # Remaining error: grid sampling and the small finite field.
    assert np.isclose(case["s"], case["s_surface"], rtol=1e-3)
    assert np.isclose(case["s"], case["s_curvature"], rtol=1e-4)
assert abs(full["filling"] - 2) < 1e-6
assert abs(full["s"]) < 1e-6 * half["s"]
assert low["s"] < half["s"] and high["s"] < half["s"]
assert high["area"]/half["area"] < high["hv"]/half["hv"]
assert slow["area"] > low["area"] and slow["hv"] < low["hv"]
assert slow["s"] < low["s"]


def sharp_pocket(hopping, mu):
    """Area and s of the sharp closed surface around the zone corner."""
    cosine, weight = np.polynomial.legendre.leggauss(48)
    phi = 2*np.pi*(np.arange(96) + 0.5)/96
    sine = np.sqrt(1 - cosine**2)
    direction = np.array([sine[:, None]*np.cos(phi), sine[:, None]*np.sin(phi),
                          cosine[:, None]*np.ones_like(phi)])
    depth = 6*hopping - mu
    lower = np.zeros(direction.shape[1:])
    upper = np.full(direction.shape[1:], np.pi)
    for _ in range(50):
        middle = (lower + upper)/2
        value = 2*hopping*np.sum(1 - np.cos(middle*direction), axis=0)
        lower = np.where(value < depth, middle, lower)
        upper = np.where(value < depth, upper, middle)
    r = (lower + upper)/2
    gradient = 2*hopping*np.sin(r*direction)
    speed = np.sqrt(np.sum(gradient**2, axis=0))
    element = r**2*speed/np.sum(gradient*direction, axis=0)
    element = element*weight[:, None]*2*np.pi/len(phi)
    return (np.sum(element)/cell**2,
            np.sum(element*speed)/(12*np.pi**3*cell*gamma_band))


assert 2*wide < high["mu"] < 6*wide       # the pocket is closed
sharp_area, sharp_s = sharp_pocket(wide, high["mu"])
# The comparison is limited by thermal broadening on the grid.
assert np.isclose(sharp_area, high["area"], rtol=1e-2)
assert np.isclose(sharp_s, high["s"], rtol=1e-2)

# ---------------- rough aluminium/copper inference ----------------
rough_density_ratio = 2.0
rough_sigma_ratio = 0.6
time_ratio = rough_sigma_ratio / rough_density_ratio
reference = free_metal(density_a, gamma_a)
scaled = free_metal(rough_density_ratio*density_a, gamma_a/time_ratio)
assert np.isclose(scaled["s"]/reference["s"], rough_sigma_ratio, rtol=1e-10)
speed_ratio = scaled["hv"]/reference["hv"]
path_ratio = scaled["path"]/reference["path"]
assert speed_ratio > 1 and path_ratio < 1

# ---------------- output ----------------
print("FREE-ELECTRON MODEL METALS")
print(f"hbar^2/m = {HBAR2_OVER_M:.4f} eV A^2")
print(f"e^2/hbar = {E2_OVER_HBAR:.4e} S")
print(f"volume per atom = {atom_volume:.1f} A^3")
for name, count, density, gamma, metal in (
        ("A", count_a, density_a, gamma_a, metal_a),
        ("B", count_b, density_b, gamma_b, metal_b)):
    print(f"{name}: electrons per atom = {count}, gamma = {gamma:.3f} eV")
    print(f"{name}: electron density = {density:.4f} 1/A^3")
    print(f"{name}: Fermi wavenumber = {metal['kf']:.4f} 1/A")
    print(f"{name}: Fermi area = {metal['area']:.2f} 1/A^2")
    print(f"{name}: hbar*v = {metal['hv']:.3f} eV A")
    print(f"{name}: mean free path = {metal['path']:.1f} A")
    print(f"{name}: reduced conductivity = {metal['s']:.2f} 1/A")
    print(f"{name}: resistivity = {resistivity(metal['s']):.2f} microohm cm")
print(f"conductivity ratio B/A = {metal_b['s']/metal_a['s']:.3f}")
print(f"break-even gamma of B = {break_even:.3f} eV")
print("LATTICE BANDS")
print(f"cell = {cell:.1f} A, gamma = {gamma_band:.3f} eV")
print(f"thermal energy / hopping = {smearing_ratio:.2f}")
for hopping, case in ((wide, low), (wide, half), (wide, high), (narrow, slow)):
    print(f"hopping {hopping:.2f} eV, electrons per cell {case['filling']:.2f}:")
    print(f"  area = {case['area']:.3f} 1/A^2, hbar*v = {case['hv']:.3f} eV A")
    print(f"  reduced conductivity = {case['s']:.3f} 1/A")
    print(f"  resistivity = {resistivity(case['s']):.2f} microohm cm")
print(f"filled band: electrons per cell = {full['filling']:.2f}")
print(f"filled band: reduced conductivity = {abs(full['s']):.3f} 1/A")
print(f"sharp pocket at 1.80: area = {sharp_area:.3f} 1/A^2")
print(f"sharp pocket at 1.80: reduced conductivity = {sharp_s:.3f} 1/A")
print("ALUMINIUM/COPPER, ROUGH RATIOS, FREE-ELECTRON READING")
print(f"rough input: electron density ratio = {rough_density_ratio:.1f}")
print(f"rough input: conductivity ratio = {rough_sigma_ratio:.1f}")
print(f"inferred scattering-time ratio = {time_ratio:.1f}")
print(f"inferred Fermi-speed ratio = {speed_ratio:.1f}")
print(f"inferred mean-free-path ratio = {path_ratio:.1f}")
print("PASS")
```

Output:

```
FREE-ELECTRON MODEL METALS
hbar^2/m = 7.6200 eV A^2
e^2/hbar = 2.4341e-04 S
volume per atom = 15.0 A^3
A: electrons per atom = 1, gamma = 0.020 eV
A: electron density = 0.0667 1/A^3
A: Fermi wavenumber = 1.2544 1/A
A: Fermi area = 19.77 1/A^2
A: hbar*v = 9.559 eV A
A: mean free path = 477.9 A
A: reduced conductivity = 25.40 1/A
A: resistivity = 1.62 microohm cm
B: electrons per atom = 3, gamma = 0.080 eV
B: electron density = 0.2000 1/A^3
B: Fermi wavenumber = 1.8092 1/A
B: Fermi area = 41.13 1/A^2
B: hbar*v = 13.786 eV A
B: mean free path = 172.3 A
B: reduced conductivity = 19.05 1/A
B: resistivity = 2.16 microohm cm
conductivity ratio B/A = 0.750
break-even gamma of B = 0.060 eV
LATTICE BANDS
cell = 3.0 A, gamma = 0.020 eV
thermal energy / hopping = 0.10
hopping 1.00 eV, electrons per cell 0.50:
  area = 8.745 1/A^2, hbar*v = 7.389 eV A
  reduced conductivity = 8.683 1/A
  resistivity = 4.73 microohm cm
hopping 1.00 eV, electrons per cell 1.00:
  area = 10.306 1/A^2, hbar*v = 8.024 eV A
  reduced conductivity = 11.112 1/A
  resistivity = 3.70 microohm cm
hopping 1.00 eV, electrons per cell 1.80:
  area = 4.605 1/A^2, hbar*v = 7.626 eV A
  reduced conductivity = 4.720 1/A
  resistivity = 8.70 microohm cm
hopping 0.25 eV, electrons per cell 1.00:
  area = 10.306 1/A^2, hbar*v = 2.006 eV A
  reduced conductivity = 2.778 1/A
  resistivity = 14.79 microohm cm
filled band: electrons per cell = 2.00
filled band: reduced conductivity = 0.000 1/A
sharp pocket at 1.80: area = 4.597 1/A^2
sharp pocket at 1.80: reduced conductivity = 4.715 1/A
ALUMINIUM/COPPER, ROUGH RATIOS, FREE-ELECTRON READING
rough input: electron density ratio = 2.0
rough input: conductivity ratio = 0.6
inferred scattering-time ratio = 0.3
inferred Fermi-speed ratio = 1.3
inferred mean-free-path ratio = 0.4
PASS
```
